Student: I have an epoxy of thermal conductivity km, filled with AlN spheres to a total volume fraction f. I know how one sphere disturbs the heat flow. Can't I just multiply by the number of spheres?

Lecturer: That treats every sphere as if pure epoxy surrounded it. The differential scheme adds the filler in small portions and lets each portion see the composite made so far. Here are the premises.

(P1) Conduction is steady and free of heat sources. The flux is q = −k∇T, with a constant scalar conductivity in each material.

(P2) The filler particles are spheres of conductivity kp and radius a. At their surface the normal flux is continuous, and the temperature drops by R times the flux that crosses. R ≥ 0 is the interface resistance, and R = 0 means perfect contact.

(P3) The particles of one small portion do not feel each other.

(P4) The composite already made acts on the newcomers as a uniform medium of conductivity k.

Student: P4 sounds suspicious. The composite is full of lumps.

Lecturer: If the newcomers are much larger than everything already inside, P4 expresses a separation of length scales. If they are of similar size, P4 is a closure assumption. The results below rest on it in both cases.

STEP 1. ONE SPHERE

Lecturer: Put one sphere at the origin of a medium of conductivity k, with a temperature gradient G along z far away. Without sources T obeys Laplace's equation on each side, so try

T_out = (G r + B/r²) cos θ,   T_in = C r cos θ.

Student: Why these terms and no others?

Lecturer: Each one solves Laplace's equation, T_in is finite at the centre, and T_out has the required gradient far away. If B and C can be chosen to satisfy both surface conditions, uniqueness makes this the solution, up to an additive constant. Continuity of the normal flux at r = a gives

k (G − 2B/a³) = kp C.   (1)

For the temperature drop, note that the flux into the sphere is kp C cos θ. Hence T_out − T_in = R kp C cos θ at r = a, and division by a cos θ gives

G + B/a³ = C (1 + R kp/a).   (2)

Student: So the resistance spoils the textbook result for a sphere in perfect contact.

Lecturer: It changes one parameter. Define

C* = C (1 + R kp/a),   k* = kp/(1 + R kp/a).

Then kp C = k* C*, and the two conditions become

k (G − 2B/a³) = k* C*,   G + B/a³ = C*.

These are the conditions for a sphere of conductivity k* in perfect contact. Eliminating C* gives k(G − 2B/a³) = k*(G + B/a³), so

B = −β G a³,   β = (k* − k)/(k* + 2k).   (3)

Student: Then the sphere really has conductivity k*?

Lecturer: Seen from outside, yes. Inside, the gradient is C and not C*. The definition can also be written as

1/k* = 1/kp + R/a,   (4)

so for R > 0 a smaller sphere has a smaller k*.

STEP 2. A SMALL PORTION OF SPHERES

Lecturer: Now place N such spheres inside a large ball of radius A, filled otherwise with the medium k. Their volume fraction in the ball is φ = N a³/A³. By P3 each sphere feels the gradient G, so the dipole terms add up to −N β G a³ far away.

Student: And what do you compare that with?

Lecturer: With a uniform ball of radius A and conductivity k', in perfect contact with the medium. Equation (3) with R = 0 gives its dipole term as −G A³ (k' − k)/(k' + 2k). The two balls look the same from far away if

(k' − k)/(k' + 2k) = β φ.

Solving for k' gives

k' = k (1 + 2βφ)/(1 − βφ) = k (1 + 3βφ) + terms of order φ².   (5)

An infinitesimal portion therefore changes the conductivity by dk = 3kβ dφ.

STEP 3. FROM PORTION TO TOTAL FILLER

Student: Then dφ is just df, and I integrate.

Lecturer: Check the volumes first. Keep the total volume V fixed. To make room for a filler volume dv, you remove a volume dv of composite, and that composite already contains filler.

Student: So I take out f dv of filler and put in dv.

Lecturer: The net gain is (1 − f) dv. Hence df = (1 − f) dv/V. The portion's own volume fraction is dφ = dv/V = df/(1 − f), and

dk = 3k (k* − k)/(k* + 2k) · df/(1 − f).   (6)

This is the differential scheme. It starts at k = km for f = 0, and we follow it for 0 ≤ f < 1.

STEP 4. PERFECT CONTACT

Lecturer: With R = 0 we have k* = kp, a constant. Take kp ≠ km and separate the variables:

(kp + 2k)/(3k (kp − k)) dk = df/(1 − f).

Since kp + 2k = (kp − k) + 3k, the left side splits into

[ 1/(3k) + 1/(kp − k) ] dk.

Integrating from km to k on the left and from 0 to f on the right gives

(1/3) ln(k/km) − ln[(kp − k)/(kp − km)] = −ln(1 − f).

Change the sign and exponentiate:

1 − f = [(kp − k)/(kp − km)] · (km/k)^(1/3).   (7)

Student: For a poorly conducting filler kp − k is negative. Your logarithm is in trouble.

Lecturer: The logarithm contains a ratio. At k = kp the right side of (6) vanishes, so a solution that starts on one side of kp stays on that side for f < 1. Then kp − k and kp − km have the same sign, and their ratio is positive.

Student: Equation (7) gives f when I know k. I want it the other way round, and there might be several roots.

Lecturer: Take kp > km. As k rises from km to kp, both factors on the right of (7) fall, and their product goes from 1 to 0. Each f between 0 and 1 therefore has one root k in that interval.

Student: What happens for a perfect conductor? The first factor becomes infinity over infinity.

Lecturer: First find a bound on k. For kp > km the first factor is at most 1, so (km/k)^(1/3) ≥ 1 − f, which means k ≤ km (1 − f)^(−3). At fixed f this bound does not depend on kp. When kp → ∞ the first factor therefore tends to 1, and

k/km → (1 − f)^(−3)   for kp → ∞.   (8)

For an insulating filler set kp = 0. The first factor is then k/km, so 1 − f = (k/km)^(2/3), and

k/km = (1 − f)^(3/2)   for kp = 0.   (9)

STEP 5. INTERFACE RESISTANCE, ONE PARTICLE SIZE

Lecturer: Now let R > 0, with R and a the same for every portion. By (4), k* is still a constant. The integration of Step 4 used nothing else about kp, so for k* ≠ km

1 − f = [(k* − k)/(k* − km)] · (km/k)^(1/3).   (10)

Student: So a well-conducting filler can even make things worse?

Lecturer: Yes. If k* < km, equation (6) makes k fall as filler is added. For k to rise you need k* > km, that is 1/kp + R/a < 1/km. For kp → ∞ this condition is a > R km.

Student: In that limit I would define α = R km/a, treat it as fixed, and get a neat power law.

Lecturer: Let's see which ratio enters. For kp → ∞ equation (4) gives k* = a/R, and then

β = (a/R − k)/(a/R + 2k) = (1 − Rk/a)/(1 + 2Rk/a).   (11)

The ratio here is Rk/a, with the current k, because the newcomers sit in the composite and not in pure epoxy. If R and a stay fixed, that ratio changes along with k. With α₀ = R km/a ≠ 1, equation (10) becomes

1 − f = [(1 − α₀ k/km)/(1 − α₀)] · (km/k)^(1/3).   (12)

For α₀ < 1 the bracket reaches zero at k = a/R. The conductivity thus approaches a/R as f → 1, even though the filler itself conducts perfectly.

STEP 6. WHEN THE POWER LAW HOLDS

Student: Then my power law is wrong?

Lecturer: It needs a different premise. Define the running ratio

α = R k/a

and keep that fixed. At constant R the radius of each new portion must then vary in proportion to k. With a₀ the radius of the first portion,

a = a₀ k/km.

For a perfectly conducting filler β = (1 − α)/(1 + 2α) is now constant, and (6) reads

dk/k = 3 (1 − α)/(1 + 2α) · df/(1 − f).

Integrating both sides gives

k/km = (1 − f)^(−3(1 − α)/(1 + 2α)).   (13)

Student: But (13) grows without bound as f → 1 when α < 1, and you just showed me the ceiling a/R.

Lecturer: The ceiling rises too. Here a/R = k/α, which stays above k for α < 1. At α = 1 the exponent is zero and the filler has no effect on k. At α = 0 we recover (8).

Student: So (12) belongs to one particle size, and (13), for 0 < α < 1, to a graded blend whose later particles are larger.

Lecturer: Yes, with a radius that follows k as stated.

STEP 7. SEVERAL SIZES

Student: My filler has three sizes. It is neither of the two.

Lecturer: Add the sizes in order, smallest first. While size number i goes in, k* has the constant value k*_i given by (4) for the radius a_i. Integrate (6) over that stage alone, from f_(i−1) to f_i:

(1 − f_i)/(1 − f_(i−1)) = [(k*_i − k_i)/(k*_i − k_(i−1))] · [k_(i−1)/k_i]^(1/3).   (14)

The first stage starts from f_0 = 0 and k_0 = km.

Student: I know the volume fractions in the finished material. What are f_1 and f_2?

Lecturer: Call the finished fractions φ_1, φ_2 and φ_3, and the epoxy fraction m = 1 − f. Each later portion replaces uniform composite, so it removes epoxy and earlier filler in the proportion in which they are present. Their mutual proportions survive. After the first stage there is epoxy and size 1 alone, and after the second stage size 2 has joined them. Therefore

1 − f_1 = m/(m + φ_1),   1 − f_2 = m/(m + φ_1 + φ_2),   1 − f_3 = m.

The left sides of (14) for the three stages are

m/(m + φ_1),   (m + φ_1)/(m + φ_1 + φ_2),   m + φ_1 + φ_2.

Their product is m, as the total requires.

NUMERICAL ILLUSTRATION

Student: Then let's do my case: AlN in epoxy at 60 vol%, at 300 K.

Lecturer: For AlN take kp = 285 W/(m K), the compiled value at that temperature (Ioffe Institute), and treat the spheres as isotropic with this value. The rest is a model with assumed parameters:

epoxy conductivity km = 0.2 W/(m K)
interface resistance R = 10⁻⁷ m² K/W
radii 0.50, 5.0 and 50 µm
finished volume fractions 0.10, 0.20 and 0.30, in the same order

Student: First the effective sphere conductivities from (4). I get 4.91, 42.5 and 182 W/(m K). The smallest spheres lose the most.

Lecturer: All three exceed km, so the first stage raises k. Now solve (14) stage by stage. Each root lies between the previous k and that stage's k*.

After size 1: left side 0.800, k_1 = 0.354 W/(m K)
After size 2: left side 0.714, k_2 = 0.931 W/(m K)
After size 3: left side 0.700, k_3 = 2.64 W/(m K)

Student: And with perfect contact?

Lecturer: Then the sizes drop out, and (7) gives 3.03 W/(m K). In this model the interface resistance lowers the conductivity by 13 %.

Student: Suppose I use the smallest size for the whole filler content.

Lecturer: Equation (10) with the first k* then gives 1.35 W/(m K), which is below the value for the three-size blend. The total filler fraction is the same, but all of it now has the lowest k*.

Student: Could I have used (13) for the blend after all? It does have growing particles.

Lecturer: Test its premise. At the start of the three stages Rk/a equals 0.0400, 0.00707 and 0.00186. The ratio falls, because from one stage to the next the radius grows by a larger factor than k does. It is not fixed, so (14) is the formula for this blend, and its result is k = 2.64 W/(m K).